## Planar Langmuir probe: characteristic and floating potential

### Premises and conventions

A flat metal probe with one collecting face of area $A$ is held at potential $V$ in a steady, unmagnetised plasma. Far from the probe the plasma is neutral, with electron density and ion density both equal to $n$ and potential $V_p$, the plasma potential. The elementary charge is $e>0$, the electron mass $m$, the ion mass $M$. The premises are:

1. The bulk electrons are Maxwellian with temperature $T_e$. Every electron that reaches the probe has come from the bulk without a collision.
2. The probe absorbs every particle that strikes it and emits none.
3. The ions are singly charged and cold. They start at rest in the bulk and fall towards the probe without collisions. No ions are created on the way.
4. The potential $\phi$ falls monotonically from $V_p$ to $V<V_p$. It does so in a quasi-neutral presheath, followed by a planar sheath that is thin compared with the width of the probe.
5. In the presheath and the sheath, the electron density is taken as that of a full Maxwellian in a retarding potential. The gap left by absorbed electrons is thus neglected in the density, though these electrons carry the electron current.

The dimensionless potential drops are

$$\chi=\frac{e(V_p-\phi)}{kT_e},\qquad \eta=\frac{e(V_p-V)}{kT_e}.$$

The currents $I_e$ and $I_i$ are positive magnitudes, and the probe current is $I=I_e-I_i$. A net collection of electrons therefore counts as positive.

### Electron current

Without collisions, the distribution function is constant along an electron's orbit (Liouville's theorem). An electron with speed $v$ at the probe had speed $w$ in the bulk, where

$$\tfrac12 mw^2=\tfrac12 mv^2+e(V_p-V).$$

For $V\le V_p$ this gives a real $w$ for every $v$. All velocities directed into the probe are therefore populated, with

$$f(\mathbf v)=n\left(\frac{m}{2\pi kT_e}\right)^{3/2}\exp(-\eta)\exp\left(-\frac{mv^2}{2kT_e}\right),\qquad v_x>0,$$

where $x$ points into the probe. The integrals over $v_y$ and $v_z$ each remove one factor $(m/2\pi kT_e)^{1/2}$. The flux is then

$$\Gamma_e=n\exp(-\eta)\sqrt{\frac{m}{2\pi kT_e}}\int_0^\infty v_x\exp\left(-\frac{mv_x^2}{2kT_e}\right)dv_x .$$

The integral equals $kT_e/m$. Multiplication by $eA$ gives

$$I_e=e\,nA\sqrt{\frac{kT_e}{2\pi m}}\;\exp\left[\frac{e(V-V_p)}{kT_e}\right],\qquad V\le V_p. \tag{1}$$

### Ion speed required by the sheath

Let the ions enter the sheath with speed $u_s$ at potential $V_s$, where both densities equal $n_s$. Define

$$c_s=\sqrt{\frac{kT_e}{M}},\qquad \mu=\frac{u_s}{c_s},\qquad \psi=\frac{e(V_s-\phi)}{kT_e}\ge 0.$$

Energy conservation gives $u^2=u_s^2+2c_s^2\psi$. In the planar sheath the ion flux is constant, $n_iu=n_su_s$, so

$$\frac{n_i}{n_s}=\left(1+\frac{2\psi}{\mu^2}\right)^{-1/2},\qquad \frac{n_e}{n_s}=\exp(-\psi).$$

With $\lambda_s^2=\varepsilon_0kT_e/(n_se^2)$, Poisson's equation becomes

$$\lambda_s^2\frac{d^2\psi}{dx^2}=\left(1+\frac{2\psi}{\mu^2}\right)^{-1/2}-\exp(-\psi).$$

The sheath edge is the place where, on the scale $\lambda_s$, both $\psi$ and $d\psi/dx$ tend to zero. Multiplication by $d\psi/dx$ and integration from there give

$$\frac{\lambda_s^2}{2}\left(\frac{d\psi}{dx}\right)^2=G(\psi),\qquad G(\psi)=\mu^2\left[\sqrt{1+\frac{2\psi}{\mu^2}}-1\right]+\exp(-\psi)-1.$$

The left side cannot be negative. For small $\psi$,

$$G(\psi)=\frac12\left(1-\frac1{\mu^2}\right)\psi^2+\left(\frac{1}{2\mu^4}-\frac16\right)\psi^3+\dots$$

A value $\mu<1$ would make $G$ negative next to the edge. Hence

$$u_s\ge c_s, \tag{2}$$

which is the Bohm criterion. The equality is allowed: for $\mu=1$,

$$G'(\psi)=(1+2\psi)^{-1/2}-\exp(-\psi)>0\qquad(\psi>0),$$

because $1+2\psi<\exp(2\psi)$. Since $G(0)=0$, $G$ is then positive throughout the sheath.

### Ion speed reached in the presheath

Quasi-neutrality and premise 5 give $n_i=n_e=n\exp(-\chi)$ in the presheath. Ions that started at rest at $V_p$ have $\tfrac12Mu^2=kT_e\chi$, or $u=c_s\sqrt{2\chi}$. They flow through a stream tube whose cross-section $a$ narrows towards the probe and equals $A$ at the sheath edge. Conservation of ions requires

$$a\,n\exp(-\chi)\,c_s\sqrt{2\chi}=\text{constant},$$

and the logarithmic derivative is

$$\frac{d\ln a}{d\chi}=1-\frac{1}{2\chi}.$$

Since $\chi$ rises towards the probe while $a$ falls, $2\chi\le1$, which means $u\le c_s$. At the sheath edge this bound and (2) must both hold, so

$$u_s=c_s,\qquad \chi_s=\tfrac12,\qquad n_s=n\exp(-\tfrac12).$$

The ion current is $e\,n_su_sA$:

$$I_i=\exp(-\tfrac12)\,e\,nA\sqrt{\frac{kT_e}{M}},\qquad \eta>\tfrac12. \tag{3}$$

The prefactor is $\exp(-\tfrac12)=$ 0.61, and $n$ is the bulk density, not the density at the sheath edge. The condition $\eta>\tfrac12$ states that the probe lies below the sheath-edge potential. Within these premises $I_i$ does not depend on $V$.

### Electron temperature and floating potential

The logarithm of (1) is linear in $V$, so

$$\frac{kT_e}{e}=\left(\frac{d\ln I_e}{dV}\right)^{-1}. \tag{4}$$

The electron current is obtained from the probe current as $I_e=I+I_i$. The value of $I_i$ follows from the limit $I\to-I_i$ at large $\eta$.

The floating potential $V_f$ is the probe potential at which $I=0$. With $\eta_f=e(V_p-V_f)/kT_e$, equating (1) and (3) and cancelling $e\,nA\sqrt{kT_e}$ gives

$$\frac{\exp(-\eta_f)}{\sqrt{2\pi m}}=\frac{\exp(-\frac12)}{\sqrt M}.$$

Taking logarithms,

$$V_p-V_f=\frac{kT_e}{e}\left[\frac12+\frac12\ln\left(\frac{M}{2\pi m}\right)\right]. \tag{5}$$

Density and probe area have dropped out. The condition $\eta_f>\tfrac12$ is met because $M>2\pi m$ for every ion.

Since $I_e=I_i$ at $V_f$, equation (1) can be written as $I_e=I_i\exp[e(V-V_f)/kT_e]$. The characteristic for $\eta>\tfrac12$ is then

$$I=I_i\left\{\exp\left[\frac{e(V-V_f)}{kT_e}\right]-1\right\}. \tag{6}$$

For $V>V_f$, differentiation of $\ln I$ yields

$$\left(\frac{d\ln I}{dV}\right)^{-1}=\frac{kT_e}{e}\left\{1-\exp\left[-\frac{e(V-V_f)}{kT_e}\right]\right\}. \tag{7}$$

The slope of the uncorrected probe current therefore gives too low a temperature. Adding $I_i$ before taking the logarithm removes this error.

### Absorbed electrons at the sheath edge

The density gap neglected in premise 5 can be evaluated at the sheath edge. An electron moving towards the probe there is absorbed if $\tfrac12mv_x^2>e(V_s-V)=kT_e(\eta-\tfrac12)$. The corresponding returning electrons are missing. Their share of the full Maxwellian density is

$$\delta=\sqrt{\frac{m}{2\pi kT_e}}\int_{\sqrt{2kT_e(\eta-1/2)/m}}^{\infty}\exp\left(-\frac{mv_x^2}{2kT_e}\right)dv_x=\frac12\,\mathrm{erfc}\sqrt{\eta-\tfrac12}. \tag{8}$$

### Numerical illustration: a nitrogen process plasma

Consider a model nitrogen plasma for wafer processing that satisfies the premises, with $\mathrm{N_2^+}$ as its one ion species and $M=$ 28.0 amu. The assumed parameters are $kT_e=$ 3 eV, $n=$ 10¹⁷ m⁻³ and a one-sided disc probe with $A=$ 20 mm².

The ion speed at the sheath edge is $c_s=$ 3.22 km/s. Equation (3) gives an ion current of 0.625 mA, and equation (1) at $V=V_p$ gives an electron current of 92.9 mA. From (5), $\eta_f=$ 5.00, and

$$V_p-V_f=\eta_f\,\frac{kT_e}{e}$$

amounts to 15.0 V.

At a bias 5 V above $V_f$, equation (6) gives a probe current of 2.68 mA. The uncorrected slope (7) would there indicate $kT_e/e=$ 2.43 V, whereas $I+I_i$ returns the assumed 3.00 V.

At the floating potential, (8) gives a missing share $\delta$ of 0.13 % at the sheath edge. The length $\lambda_s$ is 0.0523 mm, less than 1/50 of $\sqrt A$.